# Cahill's minimum conductivity and resonant tunnelling in cold glasses: test program

```python
"""
Result under test: at low temperature T
  kappa_min = (zeta(3)/pi) kB^3 T^2/hbar^2 * sum_i 1/v_i       (Cahill, lifetime pi/omega)
  kappa_res = kB^3 T^2/(6 pi hbar^2) * sum_i 1/(C_i v_i)       (resonant tunnelling systems)
  kappa_res/kappa_min = 1/(6 zeta(3) C) for a common C, about 460 for C = 3e-4.
v_i: sound speeds (one longitudinal, two transverse branches); C_i = P gamma_i^2/(rho v_i^2):
tunnelling strength; P: spectral density of tunnelling systems (asymmetry > 0);
gamma_i: coupling energy per unit strain; rho: mass density; x = hbar omega/(kB T).
"""
import numpy as np
from scipy.constants import k as kB, hbar, e as charge, pi
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import zeta

z3 = zeta(3)

# ---- rough typical parameters of vitreous silica (SI inside the program)
speeds = np.array([5800.0, 3800.0, 3800.0])
number_density = 6.6e28
rho = 2200.0
C = 3e-4
gamma_long = 1.0 * charge
gammas = gamma_long * speeds / speeds[0]      # a common C requires gamma_i ~ v_i
P_density = C * rho * speeds[0]**2 / gamma_long**2
T0 = 0.5
sample_size = 5e-3
f_rayleigh = 1e12                             # frequency where Rayleigh path = wavelength


def heat_weight(x):
    """Heat capacity of one mode divided by kB."""
    return (x / (2 * np.sinh(x / 2)))**2


# ---- test 1: resonant absorption from the driven Schroedinger equation
# Units hbar = omega = 1; drive g*cos(t)*sigma_z, g = gamma * strain amplitude.
def simulated_absorption(kT, g=2e-4, periods=60, steps=40):
    energy = np.linspace(0.5, 1.5, 251)
    w_energy = np.full(251, energy[1] - energy[0])
    w_energy[[0, -1]] *= 0.5
    node, weight = np.polynomial.legendre.leggauss(6)
    theta, w_theta = (node + 1) * pi / 4, weight * pi / 4
    E = energy[:, None]
    c, s = np.cos(theta)[None, :], np.sin(theta)[None, :]
    up = np.zeros((2, 251, 6), complex)
    down = np.zeros((2, 251, 6), complex)
    down[0] = 1.0                             # run 0 starts in the ground state
    up[1] = 1.0                               # run 1 starts in the excited state
    dt = 2 * pi / steps
    half = np.exp(-1j * E * dt / 4)
    for n in range(periods * steps):
        angle = g * np.cos((n + 0.5) * dt) * dt
        ca, sa = np.cos(angle), -1j * np.sin(angle)
        up, down = up * half, down * half.conj()
        up, down = (ca * up + sa * (c * up + s * down),
                    ca * down + sa * (s * up - c * down))
        up, down = up * half, down * half.conj()
    p_exc = 1 / (1 + np.exp(E / kT))
    gain = E * ((1 - p_exc) * abs(up[0])**2 - p_exc * abs(down[1])**2)
    total = np.sum(w_energy[:, None] * w_theta[None, :] * gain / s)
    return 2 * total / (g**2 * periods * 2 * pi)   # energy decay rate/(C omega)


absorption = []
for kT in (0.2, 0.7):
    sim, law = simulated_absorption(kT), pi * np.tanh(1 / (2 * kT))
    assert abs(sim / law - 1) < 0.01          # finite driving time and energy window
    absorption.append((kT, sim, law))


# ---- test 2: explicit sums over wavevectors in a box (kB = hbar = v = T = 1)
def box_sum(lifetime, h, xmax=28.0):
    q = (np.arange(int(round(xmax / h))) + 0.5) * h
    qx, qy, qz = q[:, None, None], q[None, :, None], q[None, None, :]
    r = np.sqrt(qx**2 + qy**2 + qz**2)
    summand = heat_weight(r) * (qx / r)**2 * lifetime(r)
    return 8 * summand.sum() * h**3 / (2 * pi)**3


def life_min(x):
    return pi / x


def life_res(x):
    return 1 / (pi * C * x * np.tanh(x / 2))


# The 1/x and 1/x^2 singularities at the origin give grid errors h^2 and h: remove them.
box_min = (4 * box_sum(life_min, 0.2) - box_sum(life_min, 0.4)) / 3
box_res = 2 * box_sum(life_res, 0.2) - box_sum(life_res, 0.4)
assert abs(box_min / (z3 / pi) - 1) < 1e-3
assert abs(box_res / (1 / (6 * pi * C)) - 1) < 1e-3
ratio = 1 / (6 * z3 * C)
assert abs(box_res / box_min / ratio - 1) < 2e-3
assert 455 < box_res / box_min < 465

# ---- test 3: the two thermal integrals
int_min = quad(lambda x: x * heat_weight(x), 0, 80)[0]
int_res = quad(lambda x: x * heat_weight(x) / np.tanh(x / 2), 0, 80)[0]
assert abs(int_min - 6 * z3) < 1e-7 and abs(int_res - pi**2) < 1e-7
mean_x_min = quad(lambda x: x**2 * heat_weight(x), 0, 80)[0] / int_min
mean_x_res = quad(lambda x: x**2 * heat_weight(x) / np.tanh(x / 2), 0, 80)[0] / int_res


# ---- test 4: Cahill's full formula against its low-temperature limit
def cutoffs(n):
    return speeds * hbar / kB * (6 * pi**2 * n)**(1 / 3)


def cahill(T, n=number_density):
    total = 0.0
    for v, theta in zip(speeds, cutoffs(n)):
        integral = quad(lambda x: x * heat_weight(x), 0, min(theta / T, 80.0))[0]
        total += v * (T / theta)**2 * integral
    return (pi / 6)**(1 / 3) * kB * n**(2 / 3) * total


def cahill_limit(T):
    return z3 / pi * kB**3 * T**2 / hbar**2 * np.sum(1 / speeds)


assert abs(cahill(T0) / cahill_limit(T0) - 1) < 1e-6
assert abs(cahill(T0, 8 * number_density) / cahill(T0) - 1) < 1e-6
slope_min = np.log(cahill(1.1 * T0) / cahill(T0 / 1.1)) / np.log(1.1**2)
assert abs(slope_min - 2) < 1e-5
T_leave = brentq(lambda T: cahill(T) / cahill_limit(T) - 0.99, 5, 200)

# ---- relaxation absorption by the tunnelling systems
G_relax = np.sum(gammas**2 / speeds**5) / (2 * pi * rho * hbar**4)


def fastest_rate(eps, T):
    """Relaxation rate of a symmetric tunnelling system of splitting eps*kB*T."""
    return G_relax * (eps * kB * T)**3 / np.tanh(eps / 2)


def gauss(a, b, n):
    node, weight = np.polynomial.legendre.leggauss(n)
    return a + (b - a) * (node + 1) / 2, weight * (b - a) / 2


def relaxation_rate(omega, T, n=60):
    eps, w_eps = gauss(0, 40, n)
    y, w_y = gauss(-12, 0, n)                 # y = ln tan(theta/2)
    omega = np.atleast_1d(omega)
    wt = (omega[:, None, None] / fastest_rate(eps, T)[None, :, None]
          * np.cosh(y)[None, None, :]**2)
    inner = (wt / (1 + wt**2)) @ (w_y * np.tanh(y)**2)
    return C * omega * (inner @ (w_eps / np.cosh(eps / 2)**2))


# Detailed balance: phonons absorbed by ground-state systems = upward jumps of the systems.
x_test = 2.3
w_test = x_test * kB * T0 / hbar
absorbed = np.sum(w_test**2 / (2 * pi**2 * speeds**3)) * pi * C * w_test / np.expm1(x_test)
jumps = hbar * P_density * fastest_rate(x_test, T0) / (np.exp(x_test) + 1)
assert abs(absorbed / jumps - 1) < 1e-10
# Slow waves: the relaxation rate must reach the plateau pi*C*omega/2.
plateau = relaxation_rate(100.0, T0, 120)[0] / (pi * C * 100.0 / 2)
assert abs(plateau - 1) < 0.02                # finite omega leaves a small deficit


# ---- conductivity by quadrature, with optional further scattering
def kappa_tunnel(T, relax=False, rayleigh=False, walls=False, strengths=(C, C, C), n=60):
    x, w = gauss(0, 40, 2 * n)
    omega = x * kB * T / hbar
    extra = np.zeros_like(x)
    if relax:
        extra = extra + relaxation_rate(omega, T, n)
    if rayleigh:
        extra = extra + f_rayleigh * (omega / (2 * pi * f_rayleigh))**4
    total = 0.0
    for v, strength in zip(speeds, strengths):
        rate = pi * strength * omega * np.tanh(x / 2) + extra
        if walls:
            rate = rate + v / sample_size
        total += np.sum(w * x**2 * heat_weight(x) / rate) / v
    return kB * (kB * T / hbar)**3 / (6 * pi**2) * total


def res_formula(T, strengths):
    return kB**3 * T**2 / (6 * pi * hbar**2) * np.sum(1 / (np.array(strengths) * speeds))


k_res = res_formula(T0, (C, C, C))
k_min = cahill_limit(T0)
assert abs(kappa_tunnel(T0) / k_res - 1) < 1e-8
unequal = (1.2 * C, C, C)
ratio_unequal = kappa_tunnel(T0, strengths=unequal) / cahill(T0)
assert abs(ratio_unequal / (res_formula(T0, unequal) / k_min) - 1) < 1e-6

everything = dict(relax=True, rayleigh=True, walls=True)
k_all = kappa_tunnel(T0, **everything)
shift = kappa_tunnel(T0, n=120, **everything) / k_all - 1
assert abs(shift) < 1e-3
loss_relax = 1 - kappa_tunnel(T0, relax=True) / k_res
loss_rayleigh = 1 - kappa_tunnel(T0, rayleigh=True) / k_res
loss_walls = 1 - kappa_tunnel(T0, walls=True) / k_res
loss_all = 1 - k_all / k_res
loss_all_1K = 1 - kappa_tunnel(1.0, **everything) / res_formula(1.0, (C, C, C))
slope_all = np.log(kappa_tunnel(1.05 * T0, **everything)
                   / kappa_tunnel(T0 / 1.05, **everything)) / np.log(1.05**2)
assert 0 < loss_all < 0.2

# ---- path lengths of a transverse wave at x = 3
x3 = 3.0
omega3 = x3 * kB * T0 / hbar
half_wave = pi * speeds[1] / omega3
path_res = speeds[1] / (pi * C * omega3 * np.tanh(x3 / 2))

print(f"sound speeds long., transv.: {speeds[0]/1e3:.1f}, {speeds[1]/1e3:.1f} km/s")
print(f"atom density: {number_density/1e6:.2e} cm^-3; mass density: {rho/1e3:.1f} g/cm^3")
print(f"couplings long., transv.: {gammas[0]/charge:.2f}, {gammas[1]/charge:.3f} eV")
print(f"tunnelling strength C: {C:.1e} (dimensionless)")
print(f"spectral density P: {P_density:.2e} J^-1 m^-3")
print(f"temperature of example: {T0:.2f} K")
for kT, sim, law in absorption:
    print(f"rate/(C omega), kT/(hbar omega)={kT}: simulated {sim:.4f}, formula {law:.4f}")
print(f"integral for Cahill: {int_min:.6f}; 6 zeta(3): {6*z3:.6f}")
print(f"integral for tunnelling: {int_res:.6f}; pi^2: {pi**2:.6f}")
print(f"mean x of heat carriers: Cahill {mean_x_min:.3f}, tunnelling {mean_x_res:.3f}")
print(f"box sum extrapolated to zero grid spacing, Cahill: {box_min:.5f}; zeta(3)/pi: {z3/pi:.5f} (reduced units)")
print(f"box sum extrapolated to zero grid spacing, tunnelling: {box_res:.3f}; 1/(6 pi C): {1/(6*pi*C):.3f} (reduced units)")
print(f"ratio from extrapolated box sums: {box_res/box_min:.2f}")
print(f"ratio 1/(6 zeta(3) C): {ratio:.2f}; coefficient 1/(6 zeta(3)): {1/(6*z3):.5f}")
print(f"factors: 1/(pi^2 C) = {1/(pi**2*C):.2f}, pi^2/(6 zeta(3)) = {pi**2/(6*z3):.4f}")
print(f"ratio if Cahill path were lambda: {ratio/2:.1f}; lambda/(2 pi): {ratio*pi:.1f}")
print(f"sum of 1/v: {np.sum(1/speeds):.4e} s/m")
print(f"kB^3/hbar^2: {kB**3/hbar**2:.5f} W/(s K^3)")
print(f"kappa_res: {k_res*1e3:.4f} mW/(m K) = {k_res*1e5:.1f} erg/(s cm K)")
print(f"kappa_min: {k_min*1e3:.5f} mW/(m K) = {k_min*1e5:.3f} erg/(s cm K)")
print(f"frequency at x=3: {omega3/(2*pi)/1e9:.2f} GHz")
print(f"transverse half wavelength at x=3: {half_wave*1e9:.1f} nm")
print(f"transverse tunnelling path at x=3: {path_res*1e9:.0f} nm")
print(f"ratio of these paths: {path_res/half_wave:.1f}")
theta = cutoffs(number_density)
print(f"cutoff temperatures long., transv.: {theta[0]:.0f}, {theta[1]:.0f} K")
print(f"exponent of Cahill's full formula at {T0} K: {slope_min:.6f}")
for T in (5.0, 50.0, 300.0):
    print(f"Cahill at {T:.0f} K: full {cahill(T)*1e3:.4g}, T^2 law {cahill_limit(T)*1e3:.4g} mW/(m K)")
print(f"Cahill leaves T^2 law by 1% at: {T_leave:.1f} K")
print(f"relaxation rate / plateau for slow wave: {plateau:.4f}")
print(f"sample size: {sample_size*1e3:.0f} mm; Rayleigh path = wavelength at {f_rayleigh/1e12:.0f} THz")
print(f"kappa_res lowered by relaxation: {100*loss_relax:.3f} %")
print(f"kappa_res lowered by Rayleigh scattering: {100*loss_rayleigh:.2f} %")
print(f"kappa_res lowered by sample walls: {100*loss_walls:.2f} %")
print(f"lowered by all three at {T0} K: {100*loss_all:.2f} %; at 1 K: {100*loss_all_1K:.2f} %")
print(f"ratio to kappa_min with all three: {k_all/k_min:.1f}")
print(f"local exponent with all three: {slope_all:.3f}")
print(f"ratio if longitudinal C is 20% larger: {ratio_unequal:.1f}")
print(f"relative shift on doubling quadrature nodes: {shift:.1e}")
print("all assertions hold")
```

Printed output:

```
sound speeds long., transv.: 5.8, 3.8 km/s
atom density: 6.60e+22 cm^-3; mass density: 2.2 g/cm^3
couplings long., transv.: 1.00, 0.655 eV
tunnelling strength C: 3.0e-04 (dimensionless)
spectral density P: 8.65e+44 J^-1 m^-3
temperature of example: 0.50 K
rate/(C omega), kT/(hbar omega)=0.2: simulated 3.0900, formula 3.0995
rate/(C omega), kT/(hbar omega)=0.7: simulated 1.9229, formula 1.9269
integral for Cahill: 7.212341; 6 zeta(3): 7.212341
integral for tunnelling: 9.869604; pi^2: 9.869604
mean x of heat carriers: Cahill 3.602, tunnelling 2.923
box sum extrapolated to zero grid spacing, Cahill: 0.38263; zeta(3)/pi: 0.38263 (reduced units)
box sum extrapolated to zero grid spacing, tunnelling: 176.839; 1/(6 pi C): 176.839 (reduced units)
ratio from extrapolated box sums: 462.17
ratio 1/(6 zeta(3) C): 462.17; coefficient 1/(6 zeta(3)): 0.13865
factors: 1/(pi^2 C) = 337.74, pi^2/(6 zeta(3)) = 1.3684
ratio if Cahill path were lambda: 231.1; lambda/(2 pi): 1452.0
sum of 1/v: 6.9873e-04 s/m
kB^3/hbar^2: 0.23665 W/(s K^3)
kappa_res: 7.3101 mW/(m K) = 731.0 erg/(s cm K)
kappa_min: 0.01582 mW/(m K) = 1.582 erg/(s cm K)
frequency at x=3: 31.25 GHz
transverse half wavelength at x=3: 60.8 nm
transverse tunnelling path at x=3: 22683 nm
ratio of these paths: 373.1
cutoff temperatures long., transv.: 698, 457 K
exponent of Cahill's full formula at 0.5 K: 2.000000
Cahill at 5 K: full 1.582, T^2 law 1.582 mW/(m K)
Cahill at 50 K: full 156.3, T^2 law 158.2 mW/(m K)
Cahill at 300 K: full 1055, T^2 law 5694 mW/(m K)
Cahill leaves T^2 law by 1% at: 48.6 K
relaxation rate / plateau for slow wave: 0.9968
sample size: 5 mm; Rayleigh path = wavelength at 1 THz
kappa_res lowered by relaxation: 0.685 %
kappa_res lowered by Rayleigh scattering: 1.37 %
kappa_res lowered by sample walls: 5.33 %
lowered by all three at 0.5 K: 6.73 %; at 1 K: 11.97 %
ratio to kappa_min with all three: 431.0
local exponent with all three: 1.987
ratio if longitudinal C is 20% larger: 443.2
relative shift on doubling quadrature nodes: 1.7e-10
all assertions hold
```
